# Effective work function of a gate metal with partial pinning: verification in Python

```python
"""Effective work function of a metal on a dielectric with interface gap states.

Result under test:  W_eff = C + S*(W - C),  S = 1/(1 + e^2 D d / eps)
  W      vacuum work function of the metal (eV)
  C      depth of the charge neutrality level below the dielectric vacuum level (eV)
  S      pinning factor, the slope dW_eff/dW (1 = unpinned, 0 = fully pinned)
  D      uniform density of interface gap states (1/(eV nm^2))
  d, eps separation and permittivity of the interface dipole layer
The reference value comes from a self-consistent numerical solution:
Fermi filling of the states, Poisson integration, and a root search.
"""
import numpy as np
from scipy.constants import e, epsilon_0, k
from scipy.integrate import cumulative_trapezoid, trapezoid
from scipy.optimize import brentq
from scipy.special import expit

metal_work_function = 4.1
neutrality_depth = 4.5
pinning_factor = 0.53
separation = 0.3             # nm
relative_permittivity = 3.0
temperature = 300.0          # K
second_metal = 5.0           # eV

thermal_energy = k * temperature / e                         # eV
permittivity = relative_permittivity * epsilon_0 / e * 1e-9  # e/(V nm)

# Energies relative to the neutrality level, above and below it
above = np.linspace(0.0, 1.5, 3001)
below = np.linspace(-1.5, 0.0, 3001)

# Two smeared sheets of unit charge, metal side at 0, dielectric side at d
position = np.linspace(-0.3, separation + 0.3, 2001)
sheet_width = 0.03           # nm


def sheet(center):
    scaled = (position - center) / sheet_width
    return np.exp(-0.5 * scaled**2) / (sheet_width * np.sqrt(2 * np.pi))


unit_charge_density = sheet(0.0) - sheet(separation)


def excess_electrons(density, fermi_level):
    """Electrons above the neutrality level minus holes below it, per nm^2."""
    electrons = trapezoid(expit((fermi_level - above) / thermal_energy), above)
    holes = trapezoid(expit((below - fermi_level) / thermal_energy), below)
    return density * (electrons - holes)


def dipole_shift(electron_number):
    """Rise of electron energy (eV) from metal to dielectric, by Poisson."""
    charge = electron_number * unit_charge_density
    field = cumulative_trapezoid(charge / permittivity, position, initial=0.0)
    return trapezoid(field, position)


def solve_work_function(work_function, density):
    def mismatch(trial):
        number = excess_electrons(density, neutrality_depth - trial)
        return trial - work_function - dipole_shift(number)
    low = min(work_function, neutrality_depth) - 0.01
    high = max(work_function, neutrality_depth) + 0.01
    return brentq(mismatch, low, high, xtol=1e-12)


def linear_formula(work_function, slope):
    return neutrality_depth + slope * (work_function - neutrality_depth)


def slope_formula(density):
    return 1.0 / (1.0 + density * separation / permittivity)


# State density that corresponds to the given pinning factor
strength = (1.0 - pinning_factor) / pinning_factor
state_density = strength * permittivity / separation

# Main result and the metal on the other side of the neutrality level
answer = linear_formula(metal_work_function, pinning_factor)
numerical = solve_work_function(metal_work_function, state_density)
second_answer = linear_formula(second_metal, pinning_factor)
second_numerical = solve_work_function(second_metal, state_density)
assert abs(numerical - answer) < 1e-5
assert abs(second_numerical - second_answer) < 1e-5
assert round(numerical, 2) == 4.29

# Slope from finite differences at state densities chosen independently
for trial_density in (0.2, 1.0, 3.0):
    difference = (solve_work_function(4.9, trial_density)
                  - solve_work_function(4.2, trial_density))
    assert abs(difference / 0.7 - slope_formula(trial_density)) < 1e-5

# Limits: no gap states, and very many gap states
assert abs(solve_work_function(metal_work_function, 0.0)
           - metal_work_function) < 1e-9
assert abs(solve_work_function(metal_work_function, 1e4)
           - neutrality_depth) < 1e-4

# Charge and dipole from the numerical solution, with their signs
number = excess_electrons(state_density, neutrality_depth - numerical)
shift = dipole_shift(number)
second_number = excess_electrons(
    state_density, neutrality_depth - second_numerical)
second_shift = dipole_shift(second_number)
assert number > 0 and shift > 0
assert second_number < 0 and second_shift < 0
assert abs(shift - (1 - pinning_factor)
           * (neutrality_depth - metal_work_function)) < 1e-5

# Common error: the two weights interchanged
swapped = linear_formula(metal_work_function, 1.0 - pinning_factor)
assert metal_work_function < swapped < neutrality_depth
assert round(swapped, 2) != round(numerical, 2)

offset = metal_work_function - neutrality_depth
print(f"Vacuum work function W: {metal_work_function:.1f} eV")
print(f"Neutrality level depth C: {neutrality_depth:.1f} eV")
print(f"Pinning factor S: {pinning_factor:.2f} (no unit)")
print(f"W - C: {offset:.3f} eV")
print(f"S*(W - C): {pinning_factor * offset:.3f} eV")
print(f"Effective work function, formula: {answer:.3f} eV")
print(f"Effective work function, self-consistent: {numerical:.3f} eV")
print(f"Effective work function, rounded: {numerical:.2f} eV")
print(f"Dipole shift: {shift:.3f} eV")
print(f"Fermi level above neutrality level: "
      f"{neutrality_depth - numerical:.3f} eV")
print(f"Result with weights interchanged (wrong): {swapped:.3f} eV")
print(f"Dipole separation d: {separation:.1f} nm")
print(f"Relative permittivity of layer: {relative_permittivity:.1f} (no unit)")
print(f"Temperature in numerical filling: {temperature:.0f} K")
print(f"Dipole strength a = (1 - S)/S: {strength:.3f} (no unit)")
print(f"Gap-state density D: {state_density:.3f} 1/(eV nm^2)")
print(f"Excess electrons N: {number:.3f} 1/nm^2")
print(f"Second metal, vacuum work function: {second_metal:.1f} eV")
print(f"Second metal, effective work function: {second_numerical:.3f} eV")
print(f"Second metal, dipole shift: {second_shift:.3f} eV")
print(f"Second metal, excess electrons: {second_number:.3f} 1/nm^2")
print("all good")
```

Output:

```
Vacuum work function W: 4.1 eV
Neutrality level depth C: 4.5 eV
Pinning factor S: 0.53 (no unit)
W - C: -0.400 eV
S*(W - C): -0.212 eV
Effective work function, formula: 4.288 eV
Effective work function, self-consistent: 4.288 eV
Effective work function, rounded: 4.29 eV
Dipole shift: 0.188 eV
Fermi level above neutrality level: 0.212 eV
Result with weights interchanged (wrong): 4.312 eV
Dipole separation d: 0.3 nm
Relative permittivity of layer: 3.0 (no unit)
Temperature in numerical filling: 300 K
Dipole strength a = (1 - S)/S: 0.887 (no unit)
Gap-state density D: 0.490 1/(eV nm^2)
Excess electrons N: 0.104 1/nm^2
Second metal, vacuum work function: 5.0 eV
Second metal, effective work function: 4.765 eV
Second metal, dipole shift: -0.235 eV
Second metal, excess electrons: -0.130 1/nm^2
all good
```
